# Duality and the geometric-mean conductivity of a columnar film of anisotropic grains: verification in Python

```python
# Result under test: a film of columnar grains that all share the in-plane
# principal conductivities s1, s2 (only the in-plane angle theta varies) has an
# effective tensor with determinant s1*s2; if isotropic, it is sqrt(s1*s2).
# Symbols: rho1, rho2 principal resistivities (micro-ohm cm), s = 1/rho,
# t film thickness, D grain size, G conductance of a film of unit thickness.
# Finite elements use square grains of unit side and m elements per grain side.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

rho1, rho2 = 10.0, 100.0
s1, s2 = 1 / rho1, 1 / rho2
thickness_nm, grain_nm, path_nm = 30.0, 100.0, 5.0
boundary_ohm_m2 = 1e-15
tilt_deg = 5.0
T_ref, T_use = 300.0, const.zero_Celsius + 105.0
micro_ohm_cm = const.micro * const.centi
rho_geo = np.sqrt(rho1 * rho2)


def tensor_parts(theta, a, b):
    c, s = np.cos(theta), np.sin(theta)
    return a * c**2 + b * s**2, a * s**2 + b * c**2, (a - b) * c * s


# ---------- algebraic identity for a rotated inverse tensor ----------
a, b, d = sp.symbols("a b d", positive=True)
tensor = sp.Matrix([[a, b], [b, d]])
quarter = sp.Matrix([[0, -1], [1, 0]])
identity_gap = quarter * tensor.inv() * quarter.T - tensor / tensor.det()
assert identity_gap.applyfunc(sp.simplify) == sp.zeros(2, 2)


# ---------- Fourier solution for a smooth orientation field ----------
def fourier_effective(n):
    h = 2 * np.pi / n
    k = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(k == 0, 1, k)
    D = np.where(k == 0, 0.0, 0.5 * (-1.0)**k / np.sin(safe * h / 2))
    Dx, Dy = np.kron(np.eye(n), D), np.kron(D, np.eye(n))
    y, x = np.meshgrid(np.arange(n) * h, np.arange(n) * h, indexing="ij")
    theta = (0.4 + 0.5 * np.sin(x) + 0.4 * np.cos(x + y)).ravel()
    sxx, syy, sxy = tensor_parts(theta, s1, s2)
    flux_x = sxx[:, None] * Dx + sxy[:, None] * Dy
    flux_y = sxy[:, None] * Dx + syy[:, None] * Dy
    A = Dx.T @ flux_x + Dy.T @ flux_y + np.ones((n * n, n * n)) / n**2
    rhs = -np.column_stack([Dx.T @ sxx + Dy.T @ sxy,
                            Dx.T @ sxy + Dy.T @ syy])
    chi = np.linalg.solve(A, rhs)
    jx = np.column_stack([sxx, sxy]) + flux_x @ chi
    jy = np.column_stack([sxy, syy]) + flux_y @ chi
    return np.array([jx.mean(axis=0), jy.mean(axis=0)])


smooth_coarse, smooth = fourier_effective(21), fourier_effective(31)
assert np.max(np.abs(smooth - smooth_coarse)) < 1e-2 * s1
det_ratio = np.linalg.det(smooth) / (s1 * s2)
assert abs(det_ratio - 1) < 1e-8
rho_texture = np.sort(1 / np.linalg.eigvalsh((smooth + smooth.T) / 2))
assert rho_texture[1] / rho_texture[0] > 1.2  # textured, not isotropic


# ---------- bilinear finite elements, refined toward grain edges ----------
S = np.array([[1.0, -1.0], [-1.0, 1.0]])
M = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
Dm = np.array([[-1.0, -1.0], [1.0, 1.0]]) / 2
CROSS = np.kron(Dm.T, Dm)
CROSS = CROSS + CROSS.T


def element_sizes(theta, m):
    p = np.linspace(0, 1, m + 1)
    w = np.diff(p * p * (3 - 2 * p))
    return np.meshgrid(np.tile(w, theta.shape[1]), np.tile(w, theta.shape[0]))


def element_matrices(theta, m, a, b):
    hx, hy = element_sizes(theta, m)
    angle = np.repeat(np.repeat(theta, m, axis=0), m, axis=1)
    sxx, syy, sxy = tensor_parts(angle, a, b)
    K = ((sxx * hy / hx)[..., None, None] * np.kron(M, S)
         + (syy * hx / hy)[..., None, None] * np.kron(S, M)
         + sxy[..., None, None] * CROSS)
    return K.reshape(-1, 4, 4)


def element_nodes(theta, m, periodic):
    ny, nx = theta.shape[0] * m, theta.shape[1] * m
    py, px = (ny, nx) if periodic else (ny + 1, nx + 1)
    iy, ix = np.indices((ny, nx))
    corners = [((iy + dy) % py) * px + (ix + dx) % px
               for dy in (0, 1) for dx in (0, 1)]
    return np.stack(corners, axis=-1).reshape(-1, 4), py, px


def assemble(K, ids, size):
    rows = np.repeat(ids, 4, axis=1).ravel()
    cols = np.tile(ids, (1, 4)).ravel()
    return coo_matrix((K.ravel(), (rows, cols)), shape=(size, size)).tocsc()


def factor(A):
    return splu(A.tocsc(), permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                options=dict(SymmetricMode=True))


def periodic_effective(theta, m):
    K = element_matrices(theta, m, s1, s2)
    ids, py, px = element_nodes(theta, m, True)
    solver = factor(assemble(K, ids, py * px)[1:, 1:])
    hx, hy = element_sizes(theta, m)
    applied = [hx.reshape(-1, 1) * np.array([0.0, 1.0, 0.0, 1.0]),
               hy.reshape(-1, 1) * np.array([0.0, 0.0, 1.0, 1.0])]
    fields = []
    for g in applied:
        load = np.bincount(ids.ravel(), np.einsum("eij,ej->ei", K, g).ravel(),
                           minlength=py * px)
        chi = np.zeros(py * px)
        chi[1:] = solver.solve(load[1:])
        fields.append(g - chi[ids])
    sigma = np.array([[np.einsum("ei,eij,ej->", u, K, v) for v in fields]
                      for u in fields]) / theta.size
    u = fields[0]
    squares = [np.einsum("ei,eij,ej->", u, element_matrices(theta, m, *unit), u)
               / theta.size for unit in ((1.0, 0.0), (0.0, 1.0))]
    return sigma, squares


def conductance(theta, m, axis):
    K = element_matrices(theta, m, s1, s2)
    ids, py, px = element_nodes(theta, m, False)
    A = assemble(K, ids, py * px)
    grid = np.arange(py * px).reshape(py, px)
    low, high = (grid[:, 0], grid[:, -1]) if axis == "x" else (grid[0], grid[-1])
    u = np.zeros(py * px)
    u[high] = 1.0
    free = np.ones(py * px, dtype=bool)
    free[low] = False
    free[high] = False
    inside = np.flatnonzero(free)
    load = -(A @ u)[inside]
    u[inside] = factor(A[inside][:, inside]).solve(load)
    return u @ (A @ u)


# ---------- fourfold-symmetric checkerboard: isotropic film ----------
board = np.array([[0.0, np.pi / 2], [np.pi / 2, 0.0]])
board_rho = []
for m in (16, 32, 64):
    sigma_board, (e1_sq, e2_sq) = periodic_effective(board, m)
    assert abs(sigma_board[0, 0] / sigma_board[1, 1] - 1) < 1e-6
    assert abs(sigma_board[0, 1]) < 1e-6 * s1
    board_rho.append(1 / sigma_board[0, 0])
board_limit = 1 / ((4 / board_rho[2] - 1 / board_rho[1]) / 3)
assert board_rho[0] < board_rho[1] < board_rho[2]
assert abs(board_rho[2] / rho_geo - 1) < 1e-2
assert abs(board_limit / rho_geo - 1) < 5e-3
easy_share = s1 * e1_sq / sigma_board[0, 0]
assert abs(easy_share - 0.5) < 0.01
crowding_fem = (s1**2 * e1_sq + s2**2 * e2_sq) / sigma_board[0, 0]**2
crowding = 0.5 * (np.sqrt(s1 / s2) + np.sqrt(s2 / s1))
assert abs(crowding_fem / crowding - 1) < 0.02

# ---------- one random specimen measured in both directions ----------
rng = np.random.default_rng(7)
specimen = rng.uniform(0, np.pi, (4, 4))
Gx = [conductance(specimen, m, "x") for m in (8, 16, 32)]
Gy = [conductance(specimen, m, "y") for m in (8, 16, 32)]
root_rho = [1 / np.sqrt(p * q) for p, q in zip(Gx, Gy)]
Gx_lim, Gy_lim = (4 * Gx[2] - Gx[1]) / 3, (4 * Gy[2] - Gy[1]) / 3
root_limit = 1 / np.sqrt(Gx_lim * Gy_lim)
assert root_rho[0] < root_rho[1] < root_rho[2]
assert abs(root_limit / rho_geo - 1) < 0.01

# ---------- ensembles of square specimens, one direction only ----------
samples = 80
ensemble = {}
for n, m in ((4, 12), (8, 8)):
    logs = np.array([-np.log(conductance(rng.uniform(0, np.pi, (n, n)), m, "x")
                             * rho_geo) for _ in range(samples)])
    mean, spread = logs.mean(), logs.std(ddof=1)
    error = spread / np.sqrt(samples)
    # 0.05 allows for the coarse mesh, which overestimates conductance
    assert abs(mean) < 4 * error + 0.05
    ensemble[n] = (mean, error, spread)
assert ensemble[8][2] < 0.75 * ensemble[4][2]

# ---------- line one grain wide, each grain eight widths long ----------
line_angles = rng.permutation(np.arange(8) * np.pi / 8)
line = np.repeat(line_angles, 8)[None, :]
rho_line = 1 / (line.shape[1] * conductance(line, 12, "x"))
rho_series = (rho1 + rho2) / 2
assert 1.4 * rho_geo < rho_line < 1.001 * rho_series

# ---------- sizes of neglected effects ----------
surface_ratio = dblquad(
    lambda mu, z: 1.5 * (1 - mu**2) * (1 - np.exp(-z * thickness_nm
                                                  / (path_nm * mu))),
    0, 1, 1e-9, 1, epsabs=1e-7, epsrel=1e-7)[0]
surface_loss = 3 * path_nm / (8 * thickness_nm)
assert abs(surface_ratio - (1 - surface_loss)) < 1e-3
surface_rise = 1 / (1 - surface_loss) - 1

boundary_plain = boundary_ohm_m2 / (grain_nm * const.nano) / micro_ohm_cm
boundary_rise = boundary_plain * crowding

tilt = np.radians(tilt_deg)
axis_c = np.array([np.cos(tilt), 0.0, np.sin(tilt)])
sigma3 = s2 * np.eye(3) + (s1 - s2) * np.outer(axis_c, axis_c)
no_jz = sigma3[:2, :2] - np.outer(sigma3[:2, 2], sigma3[2, :2]) / sigma3[2, 2]
tilt_high = 1 / np.sqrt(np.linalg.det(no_jz))
tilt_low = 1 / np.sqrt(np.linalg.det(sigma3[:2, :2]))
easy_high = rho1 * np.cos(tilt)**2 + rho2 * np.sin(tilt)**2
easy_low = 1 / (s1 * np.cos(tilt)**2 + s2 * np.sin(tilt)**2)
assert abs(tilt_high - np.sqrt(easy_high * rho2)) < 1e-9
assert abs(tilt_low - np.sqrt(easy_low * rho2)) < 1e-9
assert rho_geo < tilt_low < tilt_high

to_sheet = micro_ohm_cm / (thickness_nm * const.nano)
U = "micro-ohm cm"
print(f"easy-axis resistivity rho1: {rho1:.1f} {U}")
print(f"hard-axis resistivity rho2: {rho2:.1f} {U}")
print(f"film thickness: {thickness_nm:.0f} nm")
print(f"grain size: {grain_nm:.0f} nm")
print(f"effective resistivity, geometric mean: {rho_geo:.2f} {U}")
print(f"effective sheet resistance: {rho_geo * to_sheet:.2f} ohm")
print(f"naive, from mean conductivity: {2 / (s1 + s2):.2f} {U}")
print(f"naive, from mean resistivity: {rho_series:.2f} {U}")
print("-- smooth textured film, Fourier solution")
print(f"principal resistivities: {rho_texture[0]:.3f}, {rho_texture[1]:.3f} {U}")
print(f"root of their product: {np.sqrt(np.prod(rho_texture)):.4f} {U}")
print(f"|det ratio - 1|: {abs(det_ratio - 1):.1e}")
print("-- checkerboard of two orientations, finite elements")
for m, value in zip((16, 32, 64), board_rho):
    print(f"resistivity, {m} elements per grain side: {value:.3f} {U}")
print(f"resistivity, extrapolated: {board_limit:.3f} {U}")
print(f"share of power on easy axis: {easy_share:.4f}")
print(f"<J^2>/J0^2 computed: {crowding_fem:.4f}")
print(f"<J^2>/J0^2 formula: {crowding:.4f}")
print("-- one random specimen of 4 x 4 grains")
print(f"resistance along x: {to_sheet / Gx_lim:.2f} ohm")
print(f"resistance along y: {to_sheet / Gy_lim:.2f} ohm")
print(f"root of product: {root_limit * to_sheet:.3f} ohm")
for m, value in zip((8, 16, 32), root_rho):
    print(f"root of product, {m} elements: {value * to_sheet:.3f} ohm")
print(f"-- ensembles of {samples} square specimens, ln(R/R_geometric)")
for n, (mean, error, spread) in ensemble.items():
    print(f"{n} x {n} grains: mean {mean:.3f} +- {error:.3f}, spread {spread:.3f}")
print("-- line one grain wide, grains eight widths long")
print(f"computed line resistivity: {rho_line:.2f} {U}")
print(f"long-grain limit: {rho_series:.2f} {U}")
print("-- neglected effects")
print(f"mean free path: {path_nm:.1f} nm")
print(f"mean free path / grain size: {path_nm / grain_nm:.3f}")
print(f"surface conductivity loss, formula: {100 * surface_loss:.2f} %")
print(f"surface conductivity loss, integral: {100 * (1 - surface_ratio):.2f} %")
print(f"surface resistivity rise: {100 * surface_rise:.1f} %")
print(f"boundary specific resistance: {boundary_ohm_m2:.1e} ohm m^2")
print(f"boundary term, uniform current: {boundary_plain:.2f} {U}")
print(f"boundary term, bulk crowding factor (low estimate): {boundary_rise:.2f} {U}")
print(f"boundary resistivity rise (low estimate): {100 * boundary_rise / rho_geo:.1f} %")
print(f"axis tilt: {tilt_deg:.0f} degrees")
print(f"tilted film, lower bound: {tilt_low:.2f} {U}")
print(f"tilted film, upper bound: {tilt_high:.2f} {U}")
print(f"largest tilt rise: {100 * (tilt_high / rho_geo - 1):.1f} %")
print(f"reference and use temperature: {T_ref:.0f}, {T_use:.0f} K")
print(f"rise at use temperature: {100 * (T_use / T_ref - 1):.0f} %")
print(f"resistivity at use temperature: {rho_geo * T_use / T_ref:.1f} {U}")
print("checks complete")
```

Printed output:

```
easy-axis resistivity rho1: 10.0 micro-ohm cm
hard-axis resistivity rho2: 100.0 micro-ohm cm
film thickness: 30 nm
grain size: 100 nm
effective resistivity, geometric mean: 31.62 micro-ohm cm
effective sheet resistance: 10.54 ohm
naive, from mean conductivity: 18.18 micro-ohm cm
naive, from mean resistivity: 55.00 micro-ohm cm
-- smooth textured film, Fourier solution
principal resistivities: 12.696, 78.762 micro-ohm cm
root of their product: 31.6228 micro-ohm cm
|det ratio - 1|: 5.6e-15
-- checkerboard of two orientations, finite elements
resistivity, 16 elements per grain side: 31.427 micro-ohm cm
resistivity, 32 elements per grain side: 31.570 micro-ohm cm
resistivity, 64 elements per grain side: 31.609 micro-ohm cm
resistivity, extrapolated: 31.622 micro-ohm cm
share of power on easy axis: 0.5008
<J^2>/J0^2 computed: 1.7407
<J^2>/J0^2 formula: 1.7393
-- one random specimen of 4 x 4 grains
resistance along x: 11.69 ohm
resistance along y: 9.50 ohm
root of product: 10.538 ohm
root of product, 8 elements: 10.363 ohm
root of product, 16 elements: 10.485 ohm
root of product, 32 elements: 10.524 ohm
-- ensembles of 80 square specimens, ln(R/R_geometric)
4 x 4 grains: mean -0.023 +- 0.027, spread 0.242
8 x 8 grains: mean -0.021 +- 0.012, spread 0.105
-- line one grain wide, grains eight widths long
computed line resistivity: 53.88 micro-ohm cm
long-grain limit: 55.00 micro-ohm cm
-- neglected effects
mean free path: 5.0 nm
mean free path / grain size: 0.050
surface conductivity loss, formula: 6.25 %
surface conductivity loss, integral: 6.25 %
surface resistivity rise: 6.7 %
boundary specific resistance: 1.0e-15 ohm m^2
boundary term, uniform current: 1.00 micro-ohm cm
boundary term, bulk crowding factor (low estimate): 1.74 micro-ohm cm
boundary resistivity rise (low estimate): 5.5 %
axis tilt: 5 degrees
tilted film, lower bound: 31.73 micro-ohm cm
tilted film, upper bound: 32.69 micro-ohm cm
largest tilt rise: 3.4 %
reference and use temperature: 300, 378 K
rise at use temperature: 26 %
resistivity at use temperature: 39.9 micro-ohm cm
checks complete
```
